**Gaussian-process acceleration of a nudged elastic band on the Muller-Brown surface**

The program relaxes an 11-image climbing band on a Gaussian process trained on energies and gradients, and evaluates the image with the largest posterior energy deviation `sigma`. One true call returns the energy and gradient at one point; `length` and `scale2` are the correlation length and prior variance of the process. The program asserts that the surface gradient and the covariance blocks agree with finite differences, and that the posterior variance agrees with the inverse of an augmented covariance matrix. It also asserts that the saddle energy agrees with a grid flooding calculation, and that both final bands meet the same force tolerance on the true surface. The accelerated band must use fewer than half the calls of the cheapest converged ordinary run. The output shows 28 true calls against 847, a saving of 96.7 percent for this surface, starting line, tolerance and optimizer. Evaluating all images in each round takes 55 calls, and choosing images at random takes 30, 40 and 41 calls for three seeds. The printed run time and break-even cost depend on the computer.

## Verification by program

```python
"""Gaussian-process acceleration of a nudged elastic band (NEB).

Result under test: on the Muller-Brown surface, a band relaxed on a Gaussian
process (GP) trained on energies and gradients meets the same true-force
criterion as an ordinary NEB, with fewer true evaluations.
Symbols: path = images including both fixed ends; energy, gradient = V, grad V;
length, scale2 = GP correlation length and prior variance; sigma = posterior
standard deviation of the energy. All quantities are in the dimensionless
model units of the surface. One true call = V and grad V at one point.
"""
import time
import numpy as np
from scipy.linalg import cho_factor, cho_solve
from scipy.ndimage import label
from scipy.optimize import root

N_IMAGES = 11
SPRING = 500.0
FORCE_TOL = 1.0
CLIMB_BELOW = 30.0
JITTER = 1e-9
LENGTHS = np.linspace(0.2, 0.6, 9)
REACH_LIMIT = 0.5
MAX_CALLS = 150

AMP = np.array([-200.0, -100.0, -170.0, 15.0])
QXX = np.array([-1.0, -1.0, -6.5, 0.7])
QXY = np.array([0.0, 0.0, 11.0, 0.6])
QYY = np.array([-10.0, -10.0, -6.5, 0.7])
CX = np.array([1.0, 0.0, -0.5, -1.0])
CY = np.array([0.0, 0.5, 1.5, 1.0])


def muller_brown(points):
    """Energies and gradients at an array of points of shape (P, 2)."""
    dx = points[:, 0:1] - CX
    dy = points[:, 1:2] - CY
    terms = AMP * np.exp(QXX * dx**2 + QXY * dx * dy + QYY * dy**2)
    gx = (terms * (2 * QXX * dx + QXY * dy)).sum(1)
    gy = (terms * (QXY * dx + 2 * QYY * dy)).sum(1)
    return terms.sum(1), np.column_stack([gx, gy])


class CountedSurface:
    """The true surface with a counter of evaluated points."""

    def __init__(self):
        self.calls = 0

    def __call__(self, points):
        self.calls += len(points)
        return muller_brown(points)


def stationary_point(guess):
    found = root(lambda p: muller_brown(p[None, :])[1][0], guess, tol=1e-12)
    assert np.abs(muller_brown(found.x[None, :])[1]).max() < 1e-6
    return found.x


def hessian(point, step=1e-5):
    columns = []
    for axis in np.eye(2):
        plus = muller_brown((point + step * axis)[None, :])[1][0]
        minus = muller_brown((point - step * axis)[None, :])[1][0]
        columns.append((plus - minus) / (2 * step))
    matrix = np.array(columns)
    return 0.5 * (matrix + matrix.T)


def covariance(left, right, length):
    """Unit-variance covariance of (V, dV/dx, dV/dy) at two sets of points."""
    dx = left[:, 0:1] - right[:, 0]
    dy = left[:, 1:2] - right[:, 1]
    l2 = length**2
    k = np.exp(-(dx**2 + dy**2) / (2 * l2))
    cross = -k * dx * dy / l2**2
    return np.block([
        [k, k * dx / l2, k * dy / l2],
        [-k * dx / l2, k * (1 / l2 - dx**2 / l2**2), cross],
        [-k * dy / l2, cross, k * (1 / l2 - dy**2 / l2**2)]])


class GaussianProcess:
    """GP conditioned on energies and gradients; evidence selects length."""

    def __init__(self, points, energies, gradients):
        self.points = points
        self.mean = energies.max()
        data = np.concatenate([energies - self.mean,
                               gradients[:, 0], gradients[:, 1]])
        best = -np.inf
        for length in LENGTHS:
            cov = covariance(points, points, length)
            cov[np.diag_indices_from(cov)] += JITTER
            factor = cho_factor(cov, lower=True)
            weights = cho_solve(factor, data)
            scale2 = data @ weights / data.size
            evidence = (-0.5 * data.size * np.log(scale2)
                        - np.log(np.diag(factor[0])).sum())
            if evidence > best:
                best = evidence
                self.length, self.scale2 = length, scale2
                self.factor, self.weights = factor, weights
        self.w_energy, self.w_x, self.w_y = self.weights.reshape(3, -1)
        self.reach = 0.0

    def __call__(self, query):
        """Posterior mean energy and its gradient."""
        dx = query[:, 0:1] - self.points[:, 0]
        dy = query[:, 1:2] - self.points[:, 1]
        l2 = self.length**2
        r2 = dx * dx + dy * dy
        self.reach = np.sqrt(r2.min(1).max())
        k = np.exp(-r2 / (2 * l2))
        kw = k * (self.w_energy + (dx * self.w_x + dy * self.w_y) / l2)
        gx = (k @ self.w_x - (kw * dx).sum(1)) / l2
        gy = (k @ self.w_y - (kw * dy).sum(1)) / l2
        return self.mean + kw.sum(1), np.column_stack([gx, gy])

    def sigma(self, query):
        rows = covariance(query, self.points, self.length)[:len(query)]
        explained = (rows * cho_solve(self.factor, rows.T).T).sum(1)
        return np.sqrt(self.scale2 * np.maximum(1 - explained, 0.0))


def band_forces(path, energies, gradients, climb):
    """Total band force, and its part without springs, on movable images."""
    ahead = path[2:] - path[1:-1]
    behind = path[1:-1] - path[:-2]
    rise_a = energies[2:] - energies[1:-1]
    rise_b = energies[1:-1] - energies[:-2]
    up = (rise_a > 0) & (rise_b > 0)
    down = (rise_a < 0) & (rise_b < 0)
    big = np.maximum(abs(rise_a), abs(rise_b))
    small = np.minimum(abs(rise_a), abs(rise_b))
    higher = energies[2:] > energies[:-2]
    w_a = np.where(up, 1.0, np.where(down, 0.0, np.where(higher, big, small)))
    w_b = np.where(up, 0.0, np.where(down, 1.0, np.where(higher, small, big)))
    tangent = w_a[:, None] * ahead + w_b[:, None] * behind
    tangent /= np.sqrt((tangent**2).sum(1))[:, None] + 1e-300
    along = -(gradients * tangent).sum(1)
    real = -gradients - along[:, None] * tangent
    stretch = np.sqrt((ahead**2).sum(1)) - np.sqrt((behind**2).sum(1))
    if climb:
        top = np.argmax(energies[1:-1])
        real[top] -= along[top] * tangent[top]
        stretch[top] = 0.0
    return real + SPRING * stretch[:, None] * tangent, real


def with_ends(inner):
    return np.concatenate([END_E[:1], inner, END_E[1:]])


def relax(start, surface, dt_max, tolerance, max_steps, reach_limit=None):
    """FIRE relaxation; returns path, converged, strayed, steps."""
    path = start.copy()
    velocity = np.zeros((N_IMAGES, 2))
    dt, mix, positive, climb = 0.5 * dt_max, 0.1, 0, False
    for step in range(1, max_steps + 1):
        inner, gradients = surface(path[1:-1])
        if reach_limit is not None and surface.reach > reach_limit:
            return path, False, True, step
        force, real = band_forces(path, with_ends(inner), gradients, climb)
        largest = np.sqrt((real**2).sum(1).max())
        if climb and largest < tolerance:
            return path, True, False, step
        climb = climb or largest < CLIMB_BELOW
        power = (force * velocity).sum()
        if power > 0:
            ratio = np.sqrt((velocity**2).sum() / (force**2).sum())
            velocity = (1 - mix) * velocity + mix * ratio * force
            positive += 1
            if positive > 5:
                dt, mix = min(1.1 * dt, dt_max), 0.99 * mix
        elif step > 1:
            velocity[:] = 0.0
            dt, mix, positive = 0.5 * dt, 0.1, 0
        velocity = velocity + dt * force
        move = dt * velocity
        longest = np.sqrt((move**2).sum(1).max())
        path[1:-1] += move * min(1.0, 0.1 / (longest + 1e-300))
    return path, False, False, max_steps


def folded(path):
    seg = np.diff(path, axis=0)
    seg /= np.sqrt((seg**2).sum(1))[:, None] + 1e-300
    return bool(((seg[1:] * seg[:-1]).sum(1) < -0.5).any())


def accelerated_band(rule, seed=0):
    """GP-NEB. rule: 'uncertain', 'random' or 'all' images per evaluation."""
    rng = np.random.default_rng(seed)
    true = CountedSurface()
    points, energies, gradients = ENDS.copy(), END_E.copy(), END_G.copy()
    gp = GaussianProcess(points, energies, gradients)
    path, start = LINE.copy(), LINE.copy()
    history, rounds, surrogate_steps = [], 0, 0
    while true.calls < MAX_CALLS:
        known = {}
        while True:
            images = path[1:-1]
            sigma = gp.sigma(images)
            guess = gp(images)[0]
            todo = [i for i in range(N_IMAGES) if i not in known]
            if rule == "all":
                batch = todo
            elif rule == "random":
                batch = [int(rng.choice(todo))]
            else:
                batch = [max(todo, key=lambda i: sigma[i])]
            new_e, new_g = true(images[batch])
            for i, e, g in zip(batch, new_e, new_g):
                known[i] = (e, g)
                history.append((i + 1, sigma[i], abs(e - guess[i])))
            points = np.vstack([points, images[batch]])
            energies = np.concatenate([energies, new_e])
            gradients = np.vstack([gradients, new_g])
            gp = GaussianProcess(points, energies, gradients)
            mix_e, mix_g = gp(images)
            for i, (e, g) in known.items():
                mix_e[i], mix_g[i] = e, g
            real = band_forces(path, with_ends(mix_e), mix_g, True)[1]
            sizes = np.sqrt((real**2).sum(1))
            if sizes[list(known)].max() >= FORCE_TOL:
                break
            if len(known) == N_IMAGES:
                return dict(path=path, calls=true.calls, ok=True, gp=gp,
                            history=history, rounds=rounds,
                            steps=surrogate_steps)
        path, _, strayed, steps = relax(start, gp, 0.015, 0.2 * FORCE_TOL,
                                        300, REACH_LIMIT)
        start = LINE.copy() if strayed or folded(path) else path.copy()
        rounds += 1
        surrogate_steps += steps
    return dict(path=path, calls=true.calls, ok=False, gp=gp,
                history=history, rounds=rounds, steps=surrogate_steps)


def true_band_check(path):
    """Largest true band force, climbing image, its energy and gradient."""
    inner, grads = muller_brown(path[1:-1])
    real = band_forces(path, with_ends(inner), grads, True)[1]
    top = int(np.argmax(inner))
    return (np.sqrt((real**2).sum(1).max()), path[1 + top], inner[top],
            np.linalg.norm(grads[top]))


# Stationary points of the true surface, found without any band.
ENDS = np.array([stationary_point([-0.56, 1.44]),
                 stationary_point([0.62, 0.03])])
END_E, END_G = muller_brown(ENDS)
LINE = np.linspace(ENDS[0], ENDS[1], N_IMAGES + 2)
saddle = stationary_point([-0.82, 0.62])
saddle_energy = muller_brown(saddle[None, :])[0][0]
saddle_modes = np.linalg.eigvalsh(hessian(saddle))
assert all(np.linalg.eigvalsh(hessian(p)).min() > 0 for p in ENDS)
assert saddle_modes[0] < 0 < saddle_modes[1]

# Flooding: the lowest level at which both minima lie in one connected lake.
spacing = 0.005
grid_x = np.arange(-1.7, 1.3, spacing)
grid_y = np.arange(-0.5, 2.2, spacing)
mesh = np.meshgrid(grid_x, grid_y, indexing="ij")
heights = muller_brown(np.column_stack([m.ravel() for m in mesh]))[0]
heights = heights.reshape(mesh[0].shape)
cells = [(np.abs(grid_x - p[0]).argmin(), np.abs(grid_y - p[1]).argmin())
         for p in ENDS]
low, high = END_E.max() + 1.0, 50.0
for _ in range(22):
    level = 0.5 * (low + high)
    lakes = label(heights < level, structure=np.ones((3, 3)))[0]
    if lakes[cells[0]] == lakes[cells[1]] and lakes[cells[0]] > 0:
        high = level
    else:
        low = level
flood_energy = high
assert abs(flood_energy - saddle_energy) < 0.1  # grid spacing error

# Gradient of the surface against central differences.
probe = np.array([[-0.7, 0.9], [0.1, 0.5], [0.4, 0.2], [-0.3, 1.2]])
for axis in range(2):
    shift = 1e-5 * np.eye(2)[axis]
    slope = (muller_brown(probe + shift)[0]
             - muller_brown(probe - shift)[0]) / 2e-5
    assert np.allclose(slope, muller_brown(probe)[1][:, axis],
                       rtol=1e-6, atol=1e-4)

# Covariance blocks against differences of the scalar kernel alone.
p0, q0, ell, h = np.array([0.1, 0.3]), np.array([-0.15, 0.42]), 0.35, 1e-4


def scalar_kernel(p, q):
    return np.exp(-((p - q) @ (p - q)) / (2 * ell**2))


block = covariance(p0[None, :], q0[None, :], ell)
for i in range(2):
    u = h * np.eye(2)[i]
    left = (scalar_kernel(p0 + u, q0) - scalar_kernel(p0 - u, q0)) / (2 * h)
    right = (scalar_kernel(p0, q0 + u) - scalar_kernel(p0, q0 - u)) / (2 * h)
    assert abs(block[1 + i, 0] - left) < 1e-5
    assert abs(block[0, 1 + i] - right) < 1e-5
    for j in range(2):
        v = h * np.eye(2)[j]
        mixed = (scalar_kernel(p0 + u, q0 + v) - scalar_kernel(p0 + u, q0 - v)
                 - scalar_kernel(p0 - u, q0 + v)
                 + scalar_kernel(p0 - u, q0 - v)) / (4 * h * h)
        assert abs(block[1 + i, 1 + j] - mixed) < 1e-4

# Posterior mean, its gradient and its variance on a small data set.
small_gp = GaussianProcess(probe, *muller_brown(probe))
assert np.allclose(small_gp(probe)[0], muller_brown(probe)[0], atol=0.05)
assert np.allclose(small_gp(probe)[1], muller_brown(probe)[1], atol=0.05)
query = np.array([[-0.2, 0.8]])
for axis in range(2):
    shift = 1e-5 * np.eye(2)[axis]
    slope = (small_gp(query + shift)[0] - small_gp(query - shift)[0]) / 2e-5
    assert abs(slope[0] - small_gp(query)[1][0, axis]) < 1e-3
row = covariance(query, probe, small_gp.length)[:1]
data_cov = covariance(probe, probe, small_gp.length) + JITTER * np.eye(12)
augmented = np.block([[np.ones((1, 1)), row], [row.T, data_cov]])
schur_sigma = np.sqrt(small_gp.scale2 / np.linalg.inv(augmented)[0, 0])
assert abs(schur_sigma / small_gp.sigma(query)[0] - 1) < 1e-5

# Ordinary NEB: the cheapest converged run is the reference.
reference = []
for ceiling in (0.010, 0.015, 0.020, 0.025, 0.030):
    surface = CountedSurface()
    band, converged, _, steps = relax(LINE, surface, ceiling, FORCE_TOL, 1500)
    reference.append((ceiling, surface.calls, steps, converged, band))
finished = [r for r in reference if r[3]]
assert finished
best_run = min(finished, key=lambda r: r[1])

# Accelerated NEB and the two other selection rules.
clock = time.perf_counter()
main = accelerated_band("uncertain")
overhead = time.perf_counter() - clock
assert main["ok"]
others = [("all images", accelerated_band("all"))]
others += [(f"random image, seed {s}", accelerated_band("random", s))
           for s in (1, 2, 3)]

# Both bands are judged on the true surface alone.
softest = np.abs(saddle_modes).min()
checks = {}
for name, band in (("ordinary", best_run[4]), ("GP", main["path"])):
    worst, top_point, top_energy, top_grad = true_band_check(band)
    assert worst < FORCE_TOL * (1 + 1e-9)
    distance = np.linalg.norm(top_point - saddle)
    assert distance < 1.5 * top_grad / softest + 1e-7
    assert (abs(top_energy - saddle_energy)
            < 1.5 * top_grad**2 / (2 * softest) + 1e-7)
    checks[name] = (worst, top_energy, distance, top_grad)
saved = best_run[1] - main["calls"]
assert main["calls"] < 0.5 * best_run[1]

print("All values in dimensionless model units unless a unit is given")
print(f"movable images {N_IMAGES}, spring {SPRING:.0f}, "
      f"force tolerance {FORCE_TOL:.1f}")
for name, p, e in zip("AB", ENDS, END_E):
    print(f"minimum {name}: x {p[0]:.4f}, y {p[1]:.4f}, V {e:.4f}")
print(f"saddle by root finding: x {saddle[0]:.4f}, y {saddle[1]:.4f}, "
      f"V {saddle_energy:.4f}")
print(f"saddle Hessian eigenvalues: {saddle_modes[0]:.1f}, "
      f"{saddle_modes[1]:.1f}")
print(f"flooding level joining A and B: {flood_energy:.4f} "
      f"(grid spacing {spacing})")
print(f"barrier from A: {saddle_energy - END_E[0]:.4f}")
for ceiling, calls, steps, converged, _ in reference:
    print(f"ordinary NEB, dt ceiling {ceiling:.3f}: {steps} iterations, "
          f"{calls} true calls, converged {converged}")
print(f"GP-NEB, most uncertain image: {main['calls']} true calls, "
      f"{main['rounds']} relaxations, {main['steps']} surrogate iterations")
for name, run in others:
    print(f"GP-NEB, {name}: {run['calls']} true calls, "
          f"converged {run['ok']}")
print(f"true calls saved: {saved} of {best_run[1]} "
      f"({100 * saved / best_run[1]:.1f} percent), "
      f"ratio {best_run[1] / main['calls']:.1f}")
for name, (worst, energy, distance, grad) in checks.items():
    print(f"{name} band: max true force {worst:.3f}, top V {energy:.4f}, "
          f"saddle distance {distance:.1e}, top gradient {grad:.3f}")
print(f"final GP: length {main['gp'].length:.2f}, "
      f"prior deviation {np.sqrt(main['gp'].scale2):.1f}, "
      f"matrix size {3 * len(main['gp'].points)}")
log = main["history"]
for n in sorted(set(np.linspace(0, len(log) - 1, 9).astype(int))):
    print(f"call {n + 1}: image {log[n][0]}, sigma {log[n][1]:.2e}, "
          f"actual energy error {log[n][2]:.2e}")
inside = np.mean([err <= 2 * sig for _, sig, err in log])
print(f"energy errors within 2 sigma: {100 * inside:.0f} percent of calls")
print(f"GP-NEB run time {overhead:.2f} s; break-even cost of a true call "
      f"{1000 * overhead / saved:.2f} ms")
for i, (p, e) in enumerate(zip(main["path"][1:-1],
                               muller_brown(main["path"][1:-1])[0]), 1):
    print(f"final image {i}: x {p[0]:.3f}, y {p[1]:.3f}, V {e:.2f}")
print("tests ok")
```

It prints:

```
All values in dimensionless model units unless a unit is given
movable images 11, spring 500, force tolerance 1.0
minimum A: x -0.5582, y 1.4417, V -146.6995
minimum B: x 0.6235, y 0.0280, V -108.1667
saddle by root finding: x -0.8220, y 0.6243, V -40.6648
saddle Hessian eigenvalues: -750.9, 490.2
flooding level joining A and B: -40.6671 (grid spacing 0.005)
barrier from A: 106.0347
ordinary NEB, dt ceiling 0.010: 100 iterations, 1100 true calls, converged True
ordinary NEB, dt ceiling 0.015: 83 iterations, 913 true calls, converged True
ordinary NEB, dt ceiling 0.020: 77 iterations, 847 true calls, converged True
ordinary NEB, dt ceiling 0.025: 92 iterations, 1012 true calls, converged True
ordinary NEB, dt ceiling 0.030: 84 iterations, 924 true calls, converged True
GP-NEB, most uncertain image: 28 true calls, 17 relaxations, 959 surrogate iterations
GP-NEB, all images: 55 true calls, converged True
GP-NEB, random image, seed 1: 30 true calls, converged True
GP-NEB, random image, seed 2: 40 true calls, converged True
GP-NEB, random image, seed 3: 41 true calls, converged True
true calls saved: 819 of 847 (96.7 percent), ratio 30.2
ordinary band: max true force 0.846, top V -40.6648, saddle distance 1.1e-04, top gradient 0.054
GP band: max true force 0.545, top V -40.6648, saddle distance 1.2e-04, top gradient 0.063
final GP: length 0.30, prior deviation 37.2, matrix size 90
call 1: image 6, sigma 1.01e+01, actual energy error 8.98e+01
call 4: image 3, sigma 3.57e+01, actual energy error 4.68e+01
call 7: image 1, sigma 7.92e+00, actual energy error 7.56e-01
call 11: image 2, sigma 1.87e+00, actual energy error 5.09e-02
call 14: image 3, sigma 2.93e-01, actual energy error 7.47e-01
call 17: image 4, sigma 4.82e-02, actual energy error 6.96e-02
call 21: image 3, sigma 1.85e-03, actual energy error 7.88e-04
call 24: image 10, sigma 1.24e-03, actual energy error 1.31e-05
call 28: image 4, sigma 9.05e-04, actual energy error 2.84e-04
energy errors within 2 sigma: 93 percent of calls
GP-NEB run time 0.42 s; break-even cost of a true call 0.51 ms
final image 1: x -0.728, y 1.268, V -135.75
final image 2: x -0.878, y 1.078, V -108.34
final image 3: x -0.931, y 0.842, V -66.75
final image 4: x -0.822, y 0.624, V -40.66
final image 5: x -0.637, y 0.537, V -50.76
final image 6: x -0.436, y 0.500, V -66.05
final image 7: x -0.232, y 0.483, V -77.21
final image 8: x -0.028, y 0.464, V -80.72
final image 9: x 0.157, y 0.377, V -74.98
final image 10: x 0.264, y 0.202, V -76.63
final image 11: x 0.423, y 0.072, V -98.30
tests ok
```
